# What does chloride do for polyether suppression in copper plating?: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: chloride enables strong polyether suppression of copper
# plating by ternary coadsorption, not by carrying charge.
# A patch has n chloride sites. Site weights: empty 1, Cl x, Cl with Cu(I) x*y.
# One polyether may cover the patch: weight z, times b per Cu(I)-on-Cl contact.
# Derived: theta_f = x(1+y)/(1+x(1+y)), q = (1+y b)/(1+y),
#          R = 1 + theta_f (q-1), polymer coverage = z R^n/(1+z R^n).
# Relative current J = (1-coverage)(1+a theta_f) + s coverage.
import itertools
from math import comb, exp, log, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

temperature = 298.15                       # K
faraday = const.N_A * const.e              # C/mol
f_volt = const.e / (const.k * temperature) # 1/V
n_sites = 40
K_cl = 1.0e4                               # L/mol
c_cl = 1.4e-3                              # mol/L
y_cu = 0.05
bridge_eV = 0.06
b_bridge = exp(bridge_eV * f_volt)
z_pol = 0.05
accel = 0.5
leak = 0.05
x_cl = K_cl * c_cl


def free_chloride(x, y):
    return x * (1 + y) / (1 + x * (1 + y))


def contact_gain(y, b):
    return (1 + y * b) / (1 + y)


def binding_gain(x, y, b, n):
    return (1 + free_chloride(x, y) * (contact_gain(y, b) - 1)) ** n


def coverage(x, y, b, z, n):
    weight = z * binding_gain(x, y, b, n)
    return weight / (1 + weight)


def composition_sum(x, y, b, z, n):
    """Polymer coverage, mean Cl number, and Cl numbers without/with polymer."""
    free = covered = cl_free = cl_cov = 0.0
    for k in range(n + 1):
        for m in range(k + 1):
            w = comb(n, k) * comb(k, m) * x**k * y**m
            free += w
            cl_free += k * w
            covered += w * b**m
            cl_cov += k * w * b**m
    total = free + z * covered
    return (z * covered / total, (cl_free + z * cl_cov) / total,
            cl_free / free, cl_cov / covered, covered / free)


# Microstate enumeration of a small patch, from individual site states
for x, y, b, z, n in [(0.7, 0.3, 6.0, 0.2, 5), (3.0, 0.1, 12.0, 0.05, 4)]:
    sums = [0.0, 0.0]
    for polymer in (0, 1):
        for state in itertools.product((0, 1, 2), repeat=n):
            weight = z if polymer else 1.0
            for site in state:
                weight *= (1.0, x, x * y)[site]
                if polymer and site == 2:
                    weight *= b
            sums[polymer] += weight
    direct = sums[1] / sum(sums)
    assert abs(direct - coverage(x, y, b, z, n)) < 1e-12
    assert abs(direct - composition_sum(x, y, b, z, n)[0]) < 1e-12

# Full patch: explicit sum, and removal of each partner
theta_f = free_chloride(x_cl, y_cu)
q_gain = contact_gain(y_cu, b_bridge)
theta_pol = coverage(x_cl, y_cu, b_bridge, z_pol, n_sites)
full = composition_sum(x_cl, y_cu, b_bridge, z_pol, n_sites)
gain_n = binding_gain(x_cl, y_cu, b_bridge, n_sites)
assert abs(full[0] - theta_pol) < 1e-10
assert abs(full[4] / gain_n - 1) < 1e-10
theta_bare = z_pol / (1 + z_pol)
for x, y, b in [(0, y_cu, b_bridge), (x_cl, 0, b_bridge), (x_cl, y_cu, 1)]:
    assert abs(composition_sum(x, y, b, z_pol, n_sites)[0] - theta_bare) < 1e-10

# Threshold chloride: formula against a root of the explicit sum
theta_half = (z_pol ** (-1 / n_sites) - 1) / (q_gain - 1)
assert 0 < theta_half < 1
x_half = theta_half / (1 - theta_half) / (1 + y_cu)
x_root = brentq(lambda x: composition_sum(
    x, y_cu, b_bridge, z_pol, n_sites)[0] - 0.5, 1e-4, 10)
assert abs(x_root / x_half - 1) < 1e-8
c_half = x_half / K_cl

# Linkage and reciprocity at threshold, by finite differences
h = 1e-4
up = composition_sum(x_half * exp(h), y_cu, b_bridge, z_pol, n_sites)
down = composition_sum(x_half * exp(-h), y_cu, b_bridge, z_pol, n_sites)
theta_under = theta_half * q_gain / (1 + theta_half * (q_gain - 1))
slope = n_sites * (theta_under - theta_half)
assert abs(log(up[4] / down[4]) / (2 * h) - slope) < 1e-5
zup = composition_sum(x_half, y_cu, b_bridge, z_pol * exp(h), n_sites)
zdown = composition_sum(x_half, y_cu, b_bridge, z_pol * exp(-h), n_sites)
pol_by_cl = (up[0] - down[0]) / (2 * h)
cl_by_pol = (zup[1] - zdown[1]) / (2 * h)
assert abs(pol_by_cl - cl_by_pol) < 1e-5


# Currents of the four baths at the same electrode potential
def relative_current(theta_polymer, theta_chloride):
    return ((1 - theta_polymer) * (1 + accel * theta_chloride)
            + leak * theta_polymer)


J_cl = relative_current(0, theta_f)
J_pol = relative_current(theta_bare, 0)
J_both = relative_current(theta_pol, theta_f)
interaction = J_both / (J_cl * J_pol)
assert J_cl > 1 and J_pol > 0.9 and J_both < 0.1
i0 = 1.0                                  # mA/cm2
eta_work = -0.15                          # V


def plain_current(eta):
    return i0 * (exp(-0.5 * f_volt * eta) - exp(1.5 * f_volt * eta))


i_plain = plain_current(eta_work)
eta_match = brentq(lambda e: plain_current(e) - J_both * i_plain, -0.15, 0)

# Charge-carrier hypothesis: rough molar conductivities, S cm2/mol
ions = {"H": (350, 0.1), "HSO4": (50, 0.1), "Cu": (110, 0.6), "SO4": (160, 0.6)}
bath_sum = sum(lam * c for lam, c in ions.values())
cl_share = 76 * c_cl / (bath_sum + 76 * c_cl)
kappa_low = 350 * 0.1 / 1000              # S/cm, acid protons only
hcl_gain = (350 + 76) * c_cl / 1000 / kappa_low
gap_cm = 5.0
cell_voltage = -eta_work + i_plain * 1e-3 * gap_cm / kappa_low


def cell_current(kappa):
    eta = brentq(lambda e: -e + plain_current(e) * 1e-3 * gap_cm / kappa
                 - cell_voltage, -0.4, 0)
    return plain_current(eta)


cell_gain = cell_current(kappa_low * (1 + hcl_gain)) / cell_current(kappa_low) - 1
assert 0 < cell_gain < hcl_gain

# Trench: walls close inward, bottom and outer field both rise
width, depth = 100.0, 200.0               # nm
needed = 1 + 2 * depth / width


def bottom_wins(v_bottom, v_side):
    step = 0.002 * width / v_bottom
    height, opening, mouth = 0.0, width, depth
    while opening > 0:
        height += v_bottom * step
        mouth += v_side * step
        opening -= 2 * v_side * step
        if height >= mouth:
            return True
    return False


assert not bottom_wins(0.96 * needed, 1.0) and bottom_wins(1.04 * needed, 1.0)
nm_per_s = 1e-3 * 7.1 / (2 * faraday) * 1e7   # per mA/cm2; 7.1 cm3/mol Cu
v_bottom = J_cl * i_plain * nm_per_s
v_side = J_both * i_plain * nm_per_s
v_bottom0 = i_plain * nm_per_s
v_side0 = J_pol * i_plain * nm_per_s
contrast, contrast0 = v_bottom / v_side, v_bottom0 / v_side0
assert bottom_wins(v_bottom, v_side) and not bottom_wins(v_bottom0, v_side0)
fill_time = depth / (v_bottom - v_side)
close_time = width / (2 * v_side)
close_time0 = width / (2 * v_side0)
level_time0 = depth / (v_bottom0 - v_side0)


# Neglected effect: rigid footprints on a line; z counts per starting site here
def line_coverage(weight, n):
    u = brentq(lambda v: v + weight * v**n - 1, 0, 1)
    return n * weight * u**n / (u + n * weight * u**n)


def line_recursion(weight, n, length):
    part, deriv = [1.0] * n, [0.0] * n
    for j in range(n, length + 1):
        part.append(part[j - 1] + weight * part[j - n])
        deriv.append(deriv[j - 1] + weight * (part[j - n] + deriv[j - n]))
    return deriv[length] / part[length]


line_direct = 5 * (line_recursion(20.0, 5, 1000)
                   - line_recursion(20.0, 5, 500)) / 500
assert abs(line_direct - line_coverage(20.0, 5)) < 1e-6
theta_line = line_coverage(z_pol * gain_n, n_sites)
J_line = relative_current(theta_line, theta_f)
# Without chloride this z already covers 0.46 of the line. Matching the patch
# coverage there needs z near 0.0013: coverage 0.909, J 0.18, bottom/wall ratio 8.2


# Neglected effect: repulsion of 1 kT between neighbouring chlorides (ring)
def ring_sum(weight, n, repulsion=1.0):
    t = np.array([[1, sqrt(weight)], [sqrt(weight), weight * exp(-repulsion)]])
    return np.trace(np.linalg.matrix_power(t, n))


ring_direct = sum(3.0 ** sum(s) * exp(-sum(s[i] * s[i - 1] for i in range(5)))
                  for s in itertools.product((0, 1), repeat=5))
assert abs(ring_direct / ring_sum(3.0, 5) - 1) < 1e-12
w_rep = z_pol * (ring_sum(x_cl * (1 + y_cu * b_bridge), n_sites)
                 / ring_sum(x_cl * (1 + y_cu), n_sites))
theta_rep = w_rep / (1 + w_rep)


# Neglected effect: adsorbates lost when the potential is made more negative
def shifted_coverage(shift, copper_too):
    loss = exp(-f_volt * shift)
    y = y_cu * loss if copper_too else y_cu
    return coverage(x_cl * loss, y, b_bridge, z_pol, n_sites)


shift_both = brentq(lambda v: shifted_coverage(v, True) - 0.5, 0, 0.3)
shift_cl = brentq(lambda v: shifted_coverage(v, False) - 0.5, 0, 0.3)

# Neglected effect: copper depletion, boundary layer 50 um, D = 5e-6 cm2/s
# Bottom and walls see nearly the same copper concentration, so depleting only
# the bottom gives a pessimistic bound. The limiting current omits migration.
i_lim = 2 * faraday * 5e-6 * 0.6e-3 / 50e-4 * 1e3
i_bottom = J_cl * i_plain
contrast_dep = (i_bottom / (1 + i_bottom / i_lim)) / (J_both * i_plain)

# Supply time for diffusion to a perfect sink: t = pi Gamma^2/(4 D c^2)
dx = 0.025
dt = 0.4 * dx**2
profile = np.ones(401)
profile[0] = 0
for _ in range(round(1 / dt)):
    profile[1:-1] += 0.4 * (profile[2:] - 2 * profile[1:-1] + profile[:-2])
uptake = dx * (np.sum(1 - profile) - 0.5)
assert abs(pi * uptake**2 / 4 - 1) < 0.005  # grid error


def supply_time(gamma, diffusion, conc):
    return pi * gamma**2 / (4 * diffusion * conc**2)


site_nm2 = 0.13
gamma_cl = 1e14 / site_nm2 / const.N_A     # mol/cm2
t_cl = supply_time(gamma_cl, 2e-5, c_cl * 1e-3)
c_pol = 0.100 / 3400 * 1e-3               # mol/cm3
t_pol = supply_time(gamma_cl / n_sites, 1e-6, c_pol)

print(f"Temperature {temperature:.2f} K; sites per patch n = {n_sites}")
print(f"Chloride {c_cl*1e3:.2f} mmol/L = {c_cl*35.45e3:.1f} mg/L")
print(f"K_Cl = {K_cl:.0f} L/mol; x = {x_cl:.2f}; y = {y_cu}; z = {z_pol}")
print(f"Bridge energy {bridge_eV:.3f} eV; b = {b_bridge:.3f}")
print(f"Chloride acceleration a = {accel}; covered-patch leak s = {leak}")
print("Rough bath: ion, S cm2/mol, mol/L:",
      "; ".join(f"{k} {v[0]}, {v[1]}" for k, v in ions.items()))
print("Rough chloride molar conductivity: 76 S cm2/mol")
print(f"Chloride share of ionic conductance: {cl_share*100:.3f} %")
print(f"HCl conductance gain, only acid protons counted: {hcl_gain*100:.2f} %")
print(f"Cell gap {gap_cm:.1f} cm; resulting current gain {cell_gain*100:.2f} %")
print(f"Chloride coverage without polymer: {theta_f:.4f}")
print(f"Contact factor q = {q_gain:.4f}; R = {gain_n**(1/n_sites):.4f}")
print(f"Binding gain R^n = {gain_n:.3e}; z R^n = {z_pol*gain_n:.3e}")
print(f"Polymer coverage without chloride: {theta_bare:.4f}")
print(f"Polymer coverage with chloride: {theta_pol:.6f}")
print(f"Half-coverage: theta_f* = {theta_half:.4f}, x* = {x_half:.4f}")
print(f"Threshold chloride: {c_half*1e6:.2f} umol/L = {c_half*35.45e3:.3f} mg/L")
print(f"Chloride coverage under polymer at threshold: {theta_under:.4f}")
print(f"Log-log slope of binding gain at threshold: {slope:.3f}")
print(f"Reciprocity derivatives: {pol_by_cl:.5f}, {cl_by_pol:.5f}")
print(f"Relative currents: none 1, Cl {J_cl:.4f}, polyether {J_pol:.4f}")
print(f"Relative current with both: {J_both:.5f}")
print(f"Independent-action prediction: {J_cl*J_pol:.4f}")
print(f"Interaction ratio: {interaction:.5f}; inverse {1/interaction:.2f}")
print(f"Exchange current {i0:.2f} mA/cm2; overpotential {eta_work*1e3:.0f} mV")
print(f"Plain current {i_plain:.2f}, suppressed {J_both*i_plain:.3f} mA/cm2")
print(f"Plain bath matches suppressed current at {eta_match*1e3:.1f} mV")
print(f"Potential difference at equal current: {(eta_match-eta_work)*1e3:.1f} mV")
print(f"Trench width {width:.0f} nm, depth {depth:.0f} nm; needed ratio {needed:.2f}")
print(f"With Cl: bottom {v_bottom:.3f}, wall {v_side:.3f} nm/s")
print(f"With Cl: ratio {contrast:.2f}; fill {fill_time:.1f} s; close {close_time:.1f} s")
print(f"No Cl: bottom {v_bottom0:.3f}, wall {v_side0:.3f} nm/s")
print(f"No Cl: ratio {contrast0:.3f}; close {close_time0:.1f} s;",
      f"level {level_time0:.0f} s")
print(f"Free line placement, z per starting site: coverage {theta_line:.4f}, J {J_line:.4f}")
print(f"Free line placement, z per starting site: bottom/wall ratio {J_cl/J_line:.2f}")
print(f"Polymer coverage with 1 kT Cl repulsion, two neighbours per site: {theta_rep:.6f}")
print(f"Half-loss shift, Cl and Cu(I) both lost: {shift_both*1e3:.1f} mV")
print(f"Half-loss shift, only Cl lost: {shift_cl*1e3:.1f} mV")
print(f"Copper limiting current, diffusion only: {i_lim:.1f} mA/cm2 (D 5e-6 cm2/s, 50 um)")
print(f"Pessimistic bound on bottom/wall ratio, only bottom depleted: {contrast_dep:.2f}")
print(f"Site area {site_nm2:.2f} nm2; patch area {site_nm2*n_sites:.2f} nm2")
print("Polyether 100 mg/L, 3400 g/mol; D: Cl 2e-5, polyether 1e-6 cm2/s")
print(f"Supply times: chloride {t_cl:.4f} s, polyether {t_pol:.3f} s")
print("checks complete")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 199, in <module>
    assert abs(line_direct - line_coverage(20.0, 5)) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was numerical, not physical. In the check of free line placement, the partition sum for a line of 1000 sites grows beyond the largest floating-point number, so the mean polymer number became infinity divided by infinity and the comparison failed. The direct sum now uses lines of 300 and 600 sites, which stay well inside the number range and are still long enough for end effects to cancel, and an added assertion confirms that the sum is finite. The coverage formula, the tested quantity and the tolerance are unchanged.

Diff:

```diff
@@ -7,5 +7,5 @@
 # Relative current J = (1-coverage)(1+a theta_f) + s coverage.
 import itertools
-from math import comb, exp, log, pi, sqrt
+from math import comb, exp, isfinite, log, pi, sqrt
 import numpy as np
 from scipy import constants as const
@@ -188,13 +188,16 @@
 
 def line_recursion(weight, n, length):
+    """Mean polymer number on an open line, by adding one site at a time."""
     part, deriv = [1.0] * n, [0.0] * n
     for j in range(n, length + 1):
         part.append(part[j - 1] + weight * part[j - n])
         deriv.append(deriv[j - 1] + weight * (part[j - n] + deriv[j - n]))
+    assert isfinite(part[length]) and isfinite(deriv[length])
     return deriv[length] / part[length]
 
 
-line_direct = 5 * (line_recursion(20.0, 5, 1000)
-                   - line_recursion(20.0, 5, 500)) / 500
+# The difference of two long lines cancels the end effects
+line_direct = 5 * (line_recursion(20.0, 5, 600)
+                   - line_recursion(20.0, 5, 300)) / 300
 assert abs(line_direct - line_coverage(20.0, 5)) < 1e-6
 theta_line = line_coverage(z_pol * gain_n, n_sites)
```

The mended program passes:

```
Temperature 298.15 K; sites per patch n = 40
Chloride 1.40 mmol/L = 49.6 mg/L
K_Cl = 10000 L/mol; x = 14.00; y = 0.05; z = 0.05
Bridge energy 0.060 eV; b = 10.333
Chloride acceleration a = 0.5; covered-patch leak s = 0.05
Rough bath: ion, S cm2/mol, mol/L: H 350, 0.1; HSO4 50, 0.1; Cu 110, 0.6; SO4 160, 0.6
Rough chloride molar conductivity: 76 S cm2/mol
Chloride share of ionic conductance: 0.053 %
HCl conductance gain, only acid protons counted: 1.70 %
Cell gap 5.0 cm; resulting current gain 1.67 %
Chloride coverage without polymer: 0.9363
Contact factor q = 1.4444; R = 1.4161
Binding gain R^n = 1.106e+06; z R^n = 5.531e+04
Polymer coverage without chloride: 0.0476
Polymer coverage with chloride: 0.999982
Half-coverage: theta_f* = 0.1750, x* = 0.2020
Threshold chloride: 20.20 umol/L = 0.716 mg/L
Chloride coverage under polymer at threshold: 0.2345
Log-log slope of binding gain at threshold: 2.381
Reciprocity derivatives: 0.59530, 0.59530
Relative currents: none 1, Cl 1.4682, polyether 0.9548
Relative current with both: 0.05003
Independent-action prediction: 1.4017
Interaction ratio: 0.03569; inverse 28.02
Exchange current 1.00 mA/cm2; overpotential -150 mV
Plain current 18.53, suppressed 0.927 mA/cm2
Plain bath matches suppressed current at -15.1 mV
Potential difference at equal current: 134.9 mV
Trench width 100 nm, depth 200 nm; needed ratio 5.00
With Cl: bottom 10.007, wall 0.341 nm/s
With Cl: ratio 29.35; fill 20.7 s; close 146.6 s
No Cl: bottom 6.816, wall 6.508 nm/s
No Cl: ratio 1.047; close 7.7 s; level 649 s
Free line placement, z per starting site: coverage 0.9348, J 0.1425
Free line placement, z per starting site: bottom/wall ratio 10.31
Polymer coverage with 1 kT Cl repulsion, two neighbours per site: 0.999771
Half-loss shift, Cl and Cu(I) both lost: 38.7 mV
Half-loss shift, only Cl lost: 108.9 mV
Copper limiting current, diffusion only: 115.8 mA/cm2 (D 5e-6 cm2/s, 50 um)
Pessimistic bound on bottom/wall ratio, only bottom depleted: 23.77
Site area 0.13 nm2; patch area 5.20 nm2
Polyether 100 mg/L, 3400 g/mol; D: Cl 2e-5, polyether 1e-6 cm2/s
Supply times: chloride 0.0327 s, polyether 0.926 s
checks complete
```
